# Decision threshold and detection limit for trace-metal counting with a paired blank: a numerical check

```python
"""Decision threshold and detection limit for counting with a paired blank.

Result under test (5 % false positives, 5 % false negatives):
    L_C = k sqrt(2 B)        decision threshold for the net count
    L_D = k^2 + 2 L_C        detection limit (true mean net count)
B = mean blank count, S = mean signal count, k = one-sided normal quantile,
G = gross count ~ Poisson(S+B), b = blank count ~ Poisson(B), N = G - b.
The formulas rest on a normal approximation; the tests sum the error
probabilities over the joint distribution of the two integer counts.
Example: iron on a silicon wafer, total-reflection X-ray fluorescence.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.stats import nbinom, norm, poisson

ERROR = 0.05
k = norm.isf(ERROR)
SIZE = 1000
counts = np.arange(SIZE)
gross_grid = counts[None, :]
blank_grid = counts[:, None]
net_grid = gross_grid - blank_grid


def poisson_pmf(mean):
    return poisson.pmf(counts, mean)


def scattered_pmf(mean, relative_sd):
    """Poisson counts whose mean is gamma distributed."""
    shape = 1 / relative_sd**2
    return nbinom.pmf(counts, shape, shape / (shape + mean))


def detected(gross_pmf, blank_pmf, threshold):
    """Probability that N exceeds the threshold (number or array)."""
    return float(blank_pmf @ ((net_grid > threshold) @ gross_pmf))


def decision_threshold(blank_mean):
    return k * np.sqrt(2 * blank_mean)


def detection_limit(blank_mean):
    return k**2 + 2 * decision_threshold(blank_mean)


# ---------------- example parameters (round, roughly typical) -------------
background_rate = 0.40       # counts/s in the iron window
sensitivity = 0.20 / 10      # counts/s per 1e9 atoms/cm2
time = 1000.0                # s, for the sample and for the blank
B = background_rate * time
per_density = sensitivity * time   # counts per 1e9 atoms/cm2
LC, LD = decision_threshold(B), detection_limit(B)
blank = poisson_pmf(B)
gross_at_LD = poisson_pmf(B + LD)

# ---------------- mean and variance of the net count ----------------------
joint = blank[:, None] * gross_at_LD[None, :]
net_mean = float(np.sum(joint * net_grid))
net_var = float(np.sum(joint * (net_grid - net_mean)**2))
assert abs(net_mean - LD) < 1e-6
assert abs(net_var - (LD + 2 * B)) < 1e-5

# ---------------- error rates and detection limit from Poisson sums -------
false_pos = detected(blank, blank, LC)
false_neg = 1 - detected(gross_at_LD, blank, LC)
half = detected(poisson_pmf(B + LC), blank, LC)
# one integer step of N shifts these tails by about 0.0036
assert abs(false_pos - ERROR) < 0.002
assert abs(false_neg - ERROR) < 0.002
assert abs(half - 0.5) < 0.02
LD_sum = brentq(
    lambda s: 1 - detected(poisson_pmf(B + s), blank, LC) - ERROR, 50, 200)
assert abs(LD_sum - LD) < 0.5    # half a count: N is an integer
LD_root = brentq(lambda s: s - LC - k * np.sqrt(s + 2 * B), 0, 1000)
assert abs(LD_root - LD) < 1e-6

# ---------------- threshold taken from the observed counts ----------------
observed_rule = k * np.sqrt(2 * blank_grid)
total_rule = k * np.sqrt(gross_grid + blank_grid)
solved_rule = k**2 / 2 + k * np.sqrt(2 * blank_grid + k**2 / 4)
assert np.array_equal(net_grid > total_rule, net_grid > solved_rule)
fp_observed = detected(blank, blank, observed_rule)
fp_total = detected(blank, blank, total_rule)
fn_observed = 1 - detected(gross_at_LD, blank, observed_rule)
fn_total = 1 - detected(gross_at_LD, blank, total_rule)
eps = k / np.sqrt(2 * B)
fp_linear = norm.sf(k / np.sqrt(1 + eps + eps**2 / 2))
assert abs(fp_observed - fp_linear) < 0.002
# cause of the excess: take the threshold from an independent third count
net_pmf = np.convolve(blank, blank[::-1])      # N = -(SIZE-1)..SIZE-1
upper_tail = np.cumsum(net_pmf[::-1])[::-1]    # P(N >= value)
first_hit = np.floor(k * np.sqrt(2 * counts)).astype(int) + 1
fp_independent = float(blank @ upper_tail[first_hit + SIZE - 1])
assert abs(fp_independent - ERROR) < 0.002
assert fp_observed - ERROR > 0.003
assert abs(fp_total - ERROR) < 0.003

# ---------------- other blank levels --------------------------------------
table = []
for level in (4, 25, 100, 400):
    p0 = poisson_pmf(level)
    c, d = decision_threshold(level), detection_limit(level)
    row = (level, c, d, detected(p0, p0, c),
           1 - detected(poisson_pmf(level + d), p0, c),
           detected(p0, p0, observed_rule), detected(p0, p0, total_rule))
    assert row[5] > row[3]
    table.append(row)
LD_zero = brentq(lambda s: poisson.pmf(0, s) - ERROR, 0.1, 20)
assert LD_zero > detection_limit(0)

# ---------------- effects that the model neglects -------------------------
phi = 0.03                   # background scatter from wafer to wafer
LC_phi = k * np.sqrt(2 * B + 2 * (phi * B)**2)
LD_phi = k**2 + 2 * LC_phi
blank_phi = scattered_pmf(B, phi)
gross_phi = np.convolve(poisson_pmf(LD_phi), blank_phi)[:SIZE]
fp_phi_old = detected(blank_phi, blank_phi, LC)
fp_phi_new = detected(blank_phi, blank_phi, LC_phi)
fn_phi_new = 1 - detected(gross_phi, blank_phi, LC_phi)
assert abs(fp_phi_new - ERROR) < 0.003
assert abs(fn_phi_new - ERROR) < 0.003

r = 0.10                     # sensitivity scatter
LD_r = LD / (1 - k**2 * r**2)
gross_r = np.convolve(scattered_pmf(LD_r, r), blank)[:SIZE]
fn_r = 1 - detected(gross_r, blank, LC)
assert abs(fn_r - ERROR) < 0.003

iron_density = 1.0           # 1e9 atoms/cm2 on the reference wafer
iron_counts = iron_density * per_density
dirty_blank = poisson_pmf(B + iron_counts)
LD_iron = brentq(
    lambda s: 1 - detected(poisson_pmf(B + s), dirty_blank, LC) - ERROR,
    50, 250)
assert abs(LD_iron - LD - iron_counts) < 2.5

drift = 0.01                 # tube output, sample run against blank run
fp_drift = detected(poisson_pmf(B * (1 + drift)), blank, LC)

total_rate, dead_time = 5000.0, 5e-6    # counts/s, s
live = 1 / (1 + total_rate * dead_time)
density_LD = LD / per_density
density_dead = detection_limit(B * live) / (per_density * live)

# ---------------- one pair of readings, and a longer count ----------------
sample_reading, blank_reading = 470, 396
net_reading = sample_reading - blank_reading
net_sd = np.sqrt(sample_reading + blank_reading)
assert LC < net_reading < LD
long_LD = detection_limit(4 * B) / (4 * per_density)

# ---------------- output --------------------------------------------------
print(f"k = {k:.4f}, k^2 = {k**2:.3f}")
print(f"k sqrt2 = {k*2**0.5:.3f}, 2k sqrt2 = {2*k*2**0.5:.3f}")
print(f"background rate = {background_rate:.2f} counts/s")
print(f"sensitivity = {sensitivity:.3f} counts/s per 1e9 atoms/cm2")
print(f"counting time = {time:.0f} s, mean blank B = {B:.0f} counts")
print(f"counts per 1e9 atoms/cm2 = {per_density:.1f}")
print(f"sd of N without metal = {np.sqrt(2*B):.2f} counts")
print(f"sd of N at L_D = {np.sqrt(net_var):.2f} counts")
print(f"L_C = {LC:.2f} counts = {LC/per_density:.2f}e9 atoms/cm2")
print(f"L_D = {LD:.2f} counts = {density_LD:.2f}e9 atoms/cm2")
print(f"L_D from Poisson sums = {LD_sum:.2f} counts")
print(f"false positives, Poisson sum = {100*false_pos:.2f} %")
print(f"false negatives at L_D, Poisson sum = {100*false_neg:.2f} %")
print(f"detected when S = L_C: {100*half:.1f} %")
print("Rules using observed counts, B as above:")
print(f" k sqrt(2b): false pos {100*fp_observed:.2f} %,"
      f" missed at L_D {100*fn_observed:.2f} %")
print(f" linearized false-positive rate = {100*fp_linear:.2f} %")
print(f" threshold from independent blank: {100*fp_independent:.2f} %")
print(f" k sqrt(G+b): false pos {100*fp_total:.2f} %,"
      f" missed at L_D {100*fn_total:.2f} %")
print("B, L_C, L_D (counts); false pos, missed at L_D (known B);")
print("  false pos with k sqrt(2b); false pos with k sqrt(G+b) (%)")
for level, c, d, *rates in table:
    print(f" {level:4d} {c:6.2f} {d:6.2f} "
          + " ".join(f"{100*x:6.2f}" for x in rates))
print(f"B = 0: formula {detection_limit(0):.2f}, Poisson {LD_zero:.2f} counts")
print(f"readings: sample {sample_reading}, blank {blank_reading} counts")
print(f" net = {net_reading} counts, sd = {net_sd:.1f} counts,"
      f" {net_reading/per_density:.2f}e9 atoms/cm2")
print(f" sd of density = {net_sd/per_density:.2f}e9 atoms/cm2")
print(f"L_D for {4*time:.0f} s = {long_LD:.2f}e9 atoms/cm2")
print("Neglected effects (rough sizes):")
print(f" background scatter {100*phi:.0f} %: L_C = {LC_phi:.2f} counts")
print(f"  L_D = {LD_phi:.2f} counts = {LD_phi/per_density:.2f}e9 atoms/cm2"
      f" ({100*(LD_phi/LD-1):+.1f} %)")
print(f"  false positives if L_C is not raised = {100*fp_phi_old:.1f} %")
print(f"  with raised L_C: false pos {100*fp_phi_new:.2f} %,"
      f" missed {100*fn_phi_new:.2f} %")
print(f" sensitivity scatter {100*r:.0f} %: L_D = {LD_r:.2f} counts"
      f" ({100*(LD_r/LD-1):+.1f} %), missed {100*fn_r:.2f} %")
print(f" iron on reference {iron_density:.1f}e9 atoms/cm2"
      f" = {iron_counts:.0f} counts")
print(f"  L_D = {LD_iron:.2f} counts = {LD_iron/per_density:.2f}e9 atoms/cm2"
      f" ({100*(LD_iron/LD-1):+.1f} %)")
print(f" tube drift {100*drift:.0f} %: false positives {100*fp_drift:.1f} %")
print(f" dead time {dead_time*1e6:.0f} us at {total_rate:.0f} counts/s:"
      f" live fraction {live:.4f}")
print(f"  L_D = {density_dead:.2f}e9 atoms/cm2"
      f" ({100*(density_dead/density_LD-1):+.1f} %)")
print("verified")
```

It prints:

```
k = 1.6449, k^2 = 2.706
k sqrt2 = 2.326, 2k sqrt2 = 4.652
background rate = 0.40 counts/s
sensitivity = 0.020 counts/s per 1e9 atoms/cm2
counting time = 1000 s, mean blank B = 400 counts
counts per 1e9 atoms/cm2 = 20.0
sd of N without metal = 28.28 counts
sd of N at L_D = 29.93 counts
L_C = 46.52 counts = 2.33e9 atoms/cm2
L_D = 95.75 counts = 4.79e9 atoms/cm2
L_D from Poisson sums = 95.69 counts
false positives, Poisson sum = 5.01 %
false negatives at L_D, Poisson sum = 4.98 %
detected when S = L_C: 50.0 %
Rules using observed counts, B as above:
 k sqrt(2b): false pos 5.51 %, missed at L_D 5.44 %
 linearized false-positive rate = 5.51 %
 threshold from independent blank: 5.02 %
 k sqrt(G+b): false pos 5.00 %, missed at L_D 5.95 %
B, L_C, L_D (counts); false pos, missed at L_D (known B);
  false pos with k sqrt(2b); false pos with k sqrt(G+b) (%)
    4   4.65  12.01   5.46   4.19  10.57   5.08
   25  11.63  25.97   5.17   4.72   7.19   4.94
  100  23.26  49.23   4.82   5.12   6.04   5.01
  400  46.52  95.75   5.01   4.98   5.51   5.00
B = 0: formula 2.71, Poisson 3.00 counts
readings: sample 470, blank 396 counts
 net = 74 counts, sd = 29.4 counts, 3.70e9 atoms/cm2
 sd of density = 1.47e9 atoms/cm2
L_D for 4000 s = 2.36e9 atoms/cm2
Neglected effects (rough sizes):
 background scatter 3 %: L_C = 54.26 counts
  L_D = 111.22 counts = 5.56e9 atoms/cm2 (+16.1 %)
  false positives if L_C is not raised = 7.9 %
  with raised L_C: false pos 4.92 %, missed 5.06 %
 sensitivity scatter 10 %: L_D = 98.42 counts (+2.8 %), missed 4.94 %
 iron on reference 1.0e9 atoms/cm2 = 20 counts
  L_D = 116.81 counts = 5.84e9 atoms/cm2 (+22.0 %)
 tube drift 1 %: false positives 6.7 %
 dead time 5 us at 5000 counts/s: live fraction 0.9756
  L_D = 4.85e9 atoms/cm2 (+1.3 %)
verified
```
